**Wind valence of a vacancy in jellium: scaling formula against computed scattering**

The program tests Z_w = -(n/N)(dρ/dc)/ρ, where the wind force is Z_w e E, n and N are the electron and atom densities, c is the vacancy fraction and ρ is the total resistivity. For 1.3 microohm cm per atomic percent and ρ = 1.7 microohm cm, the formula gives -76.47. The vacancy is modelled as a spherical barrier, and the program asserts that the force computed from the scattering wavefunction equals the one given by the transport cross section, for a barrier and for an attractive well. It also solves a discretized Boltzmann equation and asserts that the resulting force agrees with the scaling formula for dilute vacancies, at one atomic percent and at fourfold host resistivity. With the barrier radius set to the Wigner-Seitz radius and the height fixed by the Friedel sum rule, the model gives 1.320 microohm cm per atomic percent and a wind valence of -77.62; the closeness to 1.3 depends on that choice of radius. In a host whose relaxation rate depends on direction, the program asserts that the scaling fails by more than 5 percent; the output shows -107.02 from scaling against -76.46 from the force itself. The direct force and the changing configuration of a jumping atom are not included.

## Numerical check

```python
# Result under test: the wind valence of a dilute vacancy in a jellium metal is
#   Z_w = -(n/N) (d rho/d c) / rho,   F_wind = Z_w e E,
# n: conduction electrons per volume, N: atoms per volume (here n = N),
# c: atomic fraction of vacancies, rho: total resistivity.
# The vacancy is a spherical barrier: V(r) = height for r < radius, else 0.
# Algebra in atomic units (e = m = hbar = 1); the direct force is excluded.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn, eval_legendre

bohr_m = const.physical_constants["Bohr radius"][0]
bohr = bohr_m * 1e10                                  # angstrom
hartree = const.physical_constants["Hartree energy in eV"][0]
rho_unit = const.hbar * bohr_m / const.e**2 * 1e8     # microohm cm

rho_host = 1.7            # microohm cm
rho_percent = 1.3         # microohm cm per atomic percent
lattice = 3.6             # angstrom, fcc, one electron per atom
current = 1.0e6           # A/cm^2

n = 4 / (lattice / bohr)**3
kf = (3 * np.pi**2 * n)**(1 / 3)
radius = (3 / (4 * np.pi * n))**(1 / 3)
tau = 1 / (n * rho_host / rho_unit)
LMAX = 10
ells = np.arange(LMAX + 1)


def phase_shifts(height):
    q = np.sqrt(complex(kf**2 - 2 * height))
    x = kf * radius
    shifts = []
    for l in ells:
        inner = (q * spherical_jn(l, q * radius, derivative=True)
                 / spherical_jn(l, q * radius)).real
        top = kf * spherical_jn(l, x, derivative=True) - inner * spherical_jn(l, x)
        bottom = kf * spherical_yn(l, x, derivative=True) - inner * spherical_yn(l, x)
        shifts.append(np.arctan(top / bottom))
    return np.array(shifts)


def transport_section(shifts):
    following = np.append(shifts[1:], 0.0)
    return 4 * np.pi / kf**2 * np.sum((ells + 1) * np.sin(shifts - following)**2)


def percent_resistivity(height):
    return kf * transport_section(phase_shifts(height)) * rho_unit / 100


mu, weight = np.polynomial.legendre.leggauss(40)


def wavefunction_force(height):
    """Force on the barrier from |psi|^2 grad V, unit incident density."""
    d = phase_shifts(height)
    x = kf * radius
    psi = np.zeros(len(mu), complex)
    for l in ells:
        radial = np.cos(d[l]) * spherical_jn(l, x) - np.sin(d[l]) * spherical_yn(l, x)
        psi += (2 * l + 1) * 1j**l * np.exp(1j * d[l]) * radial * eval_legendre(l, mu)
    return -height * radius**2 * 2 * np.pi * np.sum(weight * mu * abs(psi)**2)


def angular_kernel(height):
    """Differential cross section integrated over the azimuth."""
    d = phase_shifts(height)
    azimuth = 2 * np.pi * np.arange(48) / 48
    sine = np.sqrt(1 - mu**2)
    cosine = (mu[:, None, None] * mu[None, :, None]
              + sine[:, None, None] * sine[None, :, None] * np.cos(azimuth))
    amplitude = np.zeros(cosine.shape, complex)
    for l in ells:
        amplitude += ((2 * l + 1) * np.exp(1j * d[l]) * np.sin(d[l])
                      * eval_legendre(l, cosine) / kf)
    return 2 * np.pi * np.mean(abs(amplitude)**2, axis=2)


def boltzmann(kernel, c, host_profile):
    """Resistivity (microohm cm) and wind valence from the solved distribution."""
    scatter = kernel * weight[None, :]
    collision = c * n * kf * (np.diag(scatter.sum(axis=1)) - scatter)
    phi = np.linalg.solve(np.diag(host_profile / tau) + collision, kf * mu)
    states = kf / np.pi**2
    flux = states * 0.5 * np.sum(weight * kf * mu * phi)
    lost = np.sum(scatter * kf * (mu[:, None] - mu[None, :]), axis=1)
    force = states * 0.5 * np.sum(weight * phi * kf * lost)
    return rho_unit / flux, -force


# Headline value from the given data
z_data = -100 * rho_percent / rho_host
assert round(z_data) == -76

# Barrier tuned to the given vacancy resistivity
height = brentq(lambda v: percent_resistivity(v) - rho_percent, 0.03, 0.6)
sigma = transport_section(phase_shifts(height))
force_wave = wavefunction_force(height)
assert abs(force_wave / (kf**2 * sigma) - 1) < 1e-6
well_force = wavefunction_force(-height)
well_sigma = transport_section(phase_shifts(-height))
assert well_force > 0 and force_wave > 0
assert abs(well_force / (kf**2 * well_sigma) - 1) < 1e-6

# Boltzmann solution: resistivity and force computed separately
uniform = np.ones(len(mu))
kernel = angular_kernel(height)
rho_clean, z_dilute = boltzmann(kernel, 1e-6, uniform)
rho_zero, _ = boltzmann(kernel, 0.0, uniform)
rho_one, z_one = boltzmann(kernel, 0.01, uniform)
assert abs(rho_zero / rho_host - 1) < 1e-9
assert abs((rho_one - rho_zero) / rho_percent - 1) < 1e-6
# At c = 1e-6 the vacancies still raise rho by somewhat under 1e-4 of its value
assert abs(z_dilute / z_data - 1) < 2e-4
assert abs(z_one / (-(rho_one - rho_zero) / (0.01 * rho_one)) - 1) < 1e-8
mean_path = kf * tau
z_path = -n * mean_path * sigma
assert abs(z_path / z_dilute - 1) < 2e-4

# Fourfold host resistivity, solved again
rho_hot, z_hot = boltzmann(kernel, 1e-6, 4 * uniform)
assert abs(z_hot / (z_data / 4) - 1) < 2e-4

# Barrier height fixed by the Friedel sum rule for one missing positive charge,
# with the radius kept at the chosen Wigner-Seitz value
def displaced_charge(v):
    return 2 / np.pi * np.sum((2 * ells + 1) * phase_shifts(v))


height_friedel = brentq(lambda v: displaced_charge(v) + 1, 0.03, 0.6)
shifts_friedel = phase_shifts(height_friedel)
percent_friedel = percent_resistivity(height_friedel)
_, z_friedel = boltzmann(angular_kernel(height_friedel), 1e-6, uniform)
assert abs(z_friedel / (-100 * percent_friedel / rho_host) - 1) < 2e-4

# Direction-dependent host rate with the same clean resistivity along the field
profile = 1 + 5 * mu**2
profile = profile * rho_host / boltzmann(kernel, 0.0, profile)[0]
rho_a0, _ = boltzmann(kernel, 0.0, profile)
rho_a1, z_aniso = boltzmann(kernel, 1e-6, profile)
z_aniso_scaling = -(rho_a1 - rho_a0) / (1e-6 * rho_a1)
assert abs(rho_a0 / rho_host - 1) < 1e-9
assert abs(z_aniso_scaling / z_aniso - 1) > 0.05

field = current * rho_host * 1e-6 * 1e-8              # V/angstrom
print(f"host resistivity: {rho_host:.1f} microohm cm")
print(f"vacancy resistivity: {rho_percent:.1f} microohm cm per at.%")
print(f"vacancy resistivity per unit fraction: {100*rho_percent:.0f} microohm cm")
print(f"wind valence from scaling: {z_data:.2f} (no unit)")
print(f"lattice parameter: {lattice:.1f} angstrom")
print(f"electron density: {n/bohr**3:.5f} per cubic angstrom")
print(f"Fermi wavevector: {kf/bohr:.4f} per angstrom")
print(f"Fermi energy: {kf**2/2*hartree:.3f} eV")
print(f"barrier radius: {radius*bohr:.4f} angstrom")
print(f"host mean free path: {mean_path*bohr:.1f} angstrom")
print(f"atomic unit of resistivity: {rho_unit:.3f} microohm cm")
print(f"tuned barrier height: {height*hartree:.3f} eV")
print(f"tuned transport cross section: {sigma*bohr**2:.3f} square angstrom")
print(f"wavefunction force / (k^2 sigma_tr): {force_wave/(kf**2*sigma):.8f}")
print(f"same ratio, attractive well: {well_force/(kf**2*well_sigma):.8f}")
print(f"wind valence, -n * path * section: {z_path:.2f}")
print(f"wind valence, Boltzmann, c = 1e-6: {z_dilute:.2f}")
print(f"resistivity, Boltzmann, 1 at.%: {rho_one:.4f} microohm cm")
print(f"wind valence, Boltzmann, 1 at.%: {z_one:.2f}")
print(f"fourfold host resistivity: {4*rho_host:.1f} microohm cm")
print(f"wind valence at fourfold resistivity: {z_hot:.2f}")
print(f"Friedel barrier height: {height_friedel*hartree:.3f} eV")
for l in range(3):
    print(f"Friedel barrier phase shift l={l}: {shifts_friedel[l]:.4f} rad")
print(f"Friedel displaced charge: {displaced_charge(height_friedel):.6f} electrons")
print(f"Friedel vacancy resistivity: {percent_friedel:.3f} microohm cm per at.%")
print(f"Friedel wind valence: {z_friedel:.2f}")
print(f"anisotropic host, direct wind valence: {z_aniso:.2f}")
print(f"anisotropic host, scaling ratio: {z_aniso_scaling:.2f}")
print(f"anisotropic host, scaling / direct: {z_aniso_scaling/z_aniso:.3f}")
print(f"current density: {current:.1e} A/cm^2")
print(f"electric field: {field:.2e} V/angstrom")
print(f"wind force (minus: against the field): {z_data*field:.3e} eV/angstrom")
print("finished without a failed check")
```

It prints:

```
host resistivity: 1.7 microohm cm
vacancy resistivity: 1.3 microohm cm per at.%
vacancy resistivity per unit fraction: 130 microohm cm
wind valence from scaling: -76.47 (no unit)
lattice parameter: 3.6 angstrom
electron density: 0.08573 per cubic angstrom
Fermi wavevector: 1.3641 per angstrom
Fermi energy: 7.090 eV
barrier radius: 1.4069 angstrom
host mean free path: 384.5 angstrom
atomic unit of resistivity: 21.740 microohm cm
tuned barrier height: 6.233 eV
tuned transport cross section: 2.320 square angstrom
wavefunction force / (k^2 sigma_tr): 1.00000000
same ratio, attractive well: 1.00000000
wind valence, -n * path * section: -76.47
wind valence, Boltzmann, c = 1e-6: -76.46
resistivity, Boltzmann, 1 at.%: 3.0000 microohm cm
wind valence, Boltzmann, 1 at.%: -43.33
fourfold host resistivity: 6.8 microohm cm
wind valence at fourfold resistivity: -19.12
Friedel barrier height: 6.312 eV
Friedel barrier phase shift l=0: -0.7703 rad
Friedel barrier phase shift l=1: -0.2126 rad
Friedel barrier phase shift l=2: -0.0295 rad
Friedel displaced charge: -1.000000 electrons
Friedel vacancy resistivity: 1.320 microohm cm per at.%
Friedel wind valence: -77.62
anisotropic host, direct wind valence: -76.46
anisotropic host, scaling ratio: -107.02
anisotropic host, scaling / direct: 1.400
current density: 1.0e+06 A/cm^2
electric field: 1.70e-08 V/angstrom
wind force (minus: against the field): -1.300e-06 eV/angstrom
finished without a failed check
```
